# Why Illumination During Photoemission Can Falsify Band Bending

**Q.** I evaporate a thin metal film on n-type GaAs, ground the back of the wafer, and measure a semiconductor core level by photoemission. From its binding energy I find the barrier. When I cool the sample, the barrier seems to collapse. Could the light itself be responsible?

**A.** Yes, if the film has no good electrical connection to ground. The measurement assumes that the film and the grounded back contact share one Fermi level. Under illumination they need not.

Let \(B\) be the true barrier: the conduction-band edge at the interface minus the film's Fermi level. I assume that the interface bonding fixes \(B\), so light does not change it. Suppose that the film charges positively and its Fermi level falls by an energy \(V>0\) below ground. Then

\[
E_C^{\rm int}-E_F^{\rm ground}
=(E_C^{\rm int}-E_F^{\rm film})+(E_F^{\rm film}-E_F^{\rm ground})
=B-V .
\]

Let \(\Delta=E_C-E_{\rm core}\), a fixed property of the semiconductor. The core binding energy referred to ground is

\[
E_F^{\rm ground}-E_{\rm core}^{\rm int}
=\Delta-(E_C^{\rm int}-E_F^{\rm ground})
=\Delta-B+V .
\]

If you read this as \(\Delta-B_{\rm false}\), you obtain \(B_{\rm false}=B-V\). The bands at the interface really have moved relative to the bulk. The error is to take this illuminated bending for the equilibrium one.

**Q.** Why should the film become positive?

**A.** Each absorbed photon creates electron–hole pairs, directly and through the energetic carriers that it releases. In n-type material with upward bending, the depletion field drives electrons into the bulk and holes to the film. The arriving holes charge the film positively. If \(\Phi\) is the photon flux entering the semiconductor, \(g\) the number of pairs per photon and \(\eta\) the collected fraction, the photocurrent density is

\[
j_{\rm ph}=\eta g\Phi .
\]

I use atomic units in the algebra, \(e=\hbar=m_e=1\), and \(V\) is an energy. For now \(\eta=1\), and the illumination is uniform over the film.

**Q.** Something must stop the charging. What is it?

**A.** A positive film is a forward-biased diode: electrons now cross from the semiconductor into it more easily. I treat that crossing as thermionic emission.

First take equilibrium. An electron just able to cross has energy \(B\) above the Fermi level. With effective mass \(m\), two spin states and \(B\gg kT\), the Fermi function becomes a Boltzmann factor, and the current in one direction is

\[
j_0=\frac{2}{(2\pi)^3}\int_{k_x>0}d^3k\;\frac{k_x}{m}\,
e^{-B/kT}\,e^{-(k_x^2+k_y^2+k_z^2)/2mkT}.
\]

The two transverse integrals together give \(2\pi mkT\). With \(u=k_x^2/2m\), the longitudinal one is

\[
\int_0^\infty \frac{k_x}{m}e^{-k_x^2/2mkT}dk_x=\int_0^\infty e^{-u/kT}du=kT .
\]

Therefore

\[
j_0=\frac{2}{8\pi^3}(2\pi mkT)(kT)e^{-B/kT}
=\frac{m(kT)^2}{2\pi^2}e^{-B/kT}.
\]

At equilibrium equal electron currents cross in both directions. When the film is charged, electrons leaving it still face \(B\). Electrons from the bulk, whose Fermi level is now higher by \(V\), face \(B-V\). Their current is \(j_0e^{V/kT}\), so the net forward current is

\[
j_{\rm F}=j_0\left(e^{V/kT}-1\right).
\]

**Q.** What voltage results?

**A.** The film is on open circuit, so in the steady state its charge is constant and the two currents cancel:

\[
j_{\rm ph}=j_0\left(e^{V/kT}-1\right)
\quad\Longrightarrow\quad
e^{V/kT}=1+\frac{j_{\rm ph}}{j_0}.
\]

Taking the logarithm gives the surface photovoltage,

\[
V=kT\ln\left(1+\frac{j_{\rm ph}}{j_0}\right).
\]

For weak light, \(j_{\rm ph}\ll j_0\), expansion of the logarithm gives \(V\simeq kT\,j_{\rm ph}/j_0\), and the error vanishes with the flux. For strong light, \(j_{\rm ph}\gg j_0\), the 1 can be dropped. Since \(\ln j_0=\ln[m(kT)^2/2\pi^2]-B/kT\),

\[
V\simeq B-kT\ln\frac{m(kT)^2}{2\pi^2j_{\rm ph}},
\qquad
B_{\rm false}=B-V\simeq kT\ln\frac{m(kT)^2}{2\pi^2j_{\rm ph}} .
\]

The true barrier has cancelled. In this limit the ground-referenced spectrum reports temperature, flux and effective mass, but not the barrier you wanted.

**Q.** Put numbers on my cooled sample.

**A.** Take \(B=0.80\) eV, \(m=0.067\), donor density \(10^{16}\ \mathrm{cm^{-3}}\), and \(10^{14}\) photons \(\mathrm{cm^{-2}\,s^{-1}}\) of 60 eV. At 4.3 eV per pair, \(g=60/4.3=13.95\), which gives \(j_{\rm ph}=2.24\times10^{-4}\ \mathrm{A/cm^2}\). I hold \(B\) fixed on cooling to isolate the photovoltage.

In laboratory units the prefactor of \(j_0\) is \(8.05\,T^2\ \mathrm{A/cm^2}\), with \(T\) in kelvin. At 300 K,

\[
j_0=8.05(300)^2e^{-0.80/0.02585}
\simeq2.6\times10^{-8}\ \mathrm{A/cm^2},
\]

\[
V=0.02585\ln(1+8485)\simeq0.234\ \mathrm{eV},
\qquad B_{\rm false}\simeq0.566\ \mathrm{eV}.
\]

At 100 K, \(j_0\) has fallen to \(3.9\times10^{-36}\ \mathrm{A/cm^2}\), and

\[
V=0.00862\ln(5.78\times10^{31})\simeq0.630\ \mathrm{eV},
\qquad B_{\rm false}\simeq0.170\ \mathrm{eV}.
\]

The apparent barrier falls by about 0.40 eV although the true one was held constant.

The loss of information about \(B\) can be tested without the logarithmic formula. I integrated the two opposing Fermi–Dirac currents numerically and found the voltage at which they balance the photocurrent. For true barriers of 0.7, 0.8 and 0.9 eV, the false barrier was 0.566 eV each time at 300 K and 0.170 eV each time at 100 K, to three decimals.

**Q.** I reduced the flux tenfold when cold, and the peak hardly moved. Doesn't that exclude a photovoltage?

**A.** No. For \(j_{\rm ph}\gg j_0\), the change is

\[
V(j_{\rm ph})-V(j_{\rm ph}/10)\simeq kT\ln10 ,
\]

or 0.060 eV at 300 K and 0.020 eV at 100 K. Within this strong-light range, cooling enlarges the error and at the same time makes it less sensitive to flux.

To bring \(V\) down to 0.01 eV, the balance requires \(j_{\rm ph}=j_0(e^{0.01\,{\rm eV}/kT}-1)\). At 300 K this means about \(5.6\times10^9\) photons \(\mathrm{cm^{-2}\,s^{-1}}\), a reduction by a factor of about 18,000. At 100 K the formula gives \(4\times10^{-18}\) in the same unit, which is no usable flux. At the original flux, the model needs about 433 K to reach the same small error, and heating may alter a real interface.

**Q.** Could I finish the scan before the film charges, or let it recover between scans?

**A.** Let \(C\) be the depletion capacitance per area, taken as constant. Then

\[
C\frac{dV}{dt}=j_{\rm ph}+j_0-j_0e^{V/kT}.
\]

Set \(y=e^{-V/kT}\). Since \(dy/dt=-(y/kT)\,dV/dt\) and \(ye^{V/kT}=1\),

\[
\frac{dy}{dt}=-\frac{(j_{\rm ph}+j_0)y-j_0}{CkT}.
\]

This is linear. With \(y(0)=1\),

\[
y=y_\infty+(1-y_\infty)e^{-t/\tau},\quad
y_\infty=\frac{j_0}{j_{\rm ph}+j_0},\quad
\tau=\frac{CkT}{j_{\rm ph}+j_0}.
\]

The steady value \(y_\infty\) is the logarithmic result again, and it is stable. With \(C\) evaluated at the illuminated steady state, \(\tau\) is 5.1 µs at 300 K and 3.0 µs at 100 K. In strong light the voltage first grows as \(V\simeq kT\,t/\tau\), so it needs about \(V/kT\) such times: roughly 46 µs and 220 µs. These are order-of-magnitude times, because the real \(C\) grows as the film charges and the depletion layer narrows. With \(C\) following the voltage, \(V\) comes within \(0.1\,kT\) of its steady value after about 50 µs and 140 µs. A scan lasting seconds sees the charged film.

In the dark, \(j_{\rm ph}=0\) and the same equation gives

\[
\frac{d(1-y)}{dt}=-\frac{j_0}{CkT}(1-y).
\]

With \(C\) now at its dark equilibrium value, the computed time for \(V\) to halve is \(4\times10^{-4}\) s at 300 K but \(10^{10}\) s at 100 K. The decay is logarithmic in time: once \(t\) exceeds the lit \(\tau\), \(V\) falls by only \(kT\ln10\) per decade. At 100 K, with \(C\) following the voltage, it drops from 0.63 eV to about 0.52 eV after a second and 0.45 eV after an hour, so the ideal diode discharges partly but does not recover between scans. Image lowering and tunnelling, treated below, would shorten the half-time to a few times \(10^8\) s, and even a very weak leakage path would take over.

**Q.** Can stronger light flatten the bands completely?

**A.** This model cannot decide that, because near flat bands the field no longer separates the pairs efficiently and \(\eta=1\) fails. It can show how far our case is from that point. For nondegenerate electrons and fully ionised donors, the bulk band edge lies \(x=kT\ln(N_c/N_d)\) above the Fermi level, where \(N_d\) is the donor density and \(N_c=2(mkT/2\pi)^{3/2}\). The remaining bending is \(B-V-x\). At zero bending \(B-V=x\), and the electron current into the film would be

\[
\frac{m(kT)^2}{2\pi^2}e^{-x/kT}
=\frac{m(kT)^2}{2\pi^2}\,
\frac{N_d}{2(mkT/2\pi)^{3/2}}
=N_d\sqrt{\frac{kT}{2\pi m}} .
\]

That is about \(1.7\times10^4\ \mathrm{A/cm^2}\) at 300 K and \(1\times10^4\ \mathrm{A/cm^2}\) at 100 K, far above our photocurrent. The bending drops from 0.70 to 0.47 eV at 300 K and from 0.78 to 0.15 eV at 100 K. At these temperatures it is reduced, not removed. In strong light the remaining bending equals \(kT\) times the logarithm of the ratio of this flat-band current to \(j_{\rm ph}\), so it keeps shrinking on cooling; the formula gives about 0.03 eV at 20 K, where \(\eta=1\) can no longer be trusted. Full ionisation is also approximate at 100 K: for isolated donors bound by about 6 meV, a quarter would be neutral, which lowers the flat-band current to about \(7\times10^3\ \mathrm{A/cm^2}\) and the bending by 0.003 eV.

**Q.** How do I recover the true barrier?

**A.** If the film is metallic enough to show a Fermi edge, measure that edge in the same spectrum and from the same illuminated area. It appears at binding energy \(V\) relative to ground. Subtract it from the core-level energy:

\[
(\Delta-B+V)-V=\Delta-B .
\]

The photovoltage cancels. On a bare surface or under nonmetallic islands this reference is missing.

Alternatively, connect the film to ground. With a shunt of resistance times area \(R\), the balance becomes

\[
j_{\rm ph}=j_0\left(e^{V/kT}-1\right)+\frac{V}{R}.
\]

For \(R=100\ \Omega\,\mathrm{cm^2}\), the resistive term alone limits the voltage to \(2.24\times10^{-4}\times100=0.022\) V. The full balance gives a shift of 0.022 eV at both temperatures.

**Q.** How close is this to a real GaAs sample?

**A.** The inputs are rough typical values for a metal on lightly doped GaAs in a synchrotron beam; fluxes vary widely with focusing. The assumption most easily broken is the isolated, uniformly lit film. The shunt above would cut the cold shift from 0.63 to 0.02 eV. If the film conducts and is 100 times larger than the beam spot, the mean photocurrent density falls a hundredfold, which lowers \(V\) by 0.12 eV at 300 K and 0.04 eV at 100 K. So a measured shift may be much smaller than the ideal one.

Three neglected effects also lower \(V\), here estimated to first order at the illuminated field \(F\):

- **Image force.** The electron energy \(-1/(4\epsilon_r s)-Fs\), at distance \(s\) from the metal, peaks at \(s=1/(2\sqrt{\epsilon_rF})\), where it equals \(-\sqrt{F/\epsilon_r}\). With \(\epsilon_r=12.9\), this lowers the forward barrier by 0.020 eV at 300 K and 0.015 eV at 100 K.
- **Tunnelling.** A semiclassical estimate that ignores the image-force rounding of the barrier top gives 0.017 and 0.013 eV. It also ignores quantum reflection at the metal, which works the other way: for an abrupt contact to a free-electron metal with a Fermi wavevector of 12 nm\(^{-1}\), the net lowering is only about 0.004 and 0.009 eV.
- **Lost pairs.** Some electrons reach the film against the field. For an absorption length of 30 nm, a drift–diffusion estimate gives lost fractions of 0.20 and 0.13, costing 0.006 and 0.001 eV. This estimate is crude, because the electron mean free path, about 80 nm at 300 K, exceeds the absorption length. It also treats the film as a perfect sink; with the finite thermionic emission velocity, the loss of thermalised electrons at 300 K falls to about 0.01, while hot electrons are not counted at all. But \(V\) depends only logarithmically on the collected fraction: even losing half the pairs would cost only \(kT\ln2\), or 0.018 and 0.006 eV.

Simply added, these estimates come to about 0.04 eV at 300 K and 0.03 eV at 100 K. The sum overstates the joint effect, because the image force and tunnelling act on the same barrier top. Even so, losses of this size do not rescue the ground-referenced barrier.

**Q.** And on p-type material?

**A.** The bands bend downward, so the field sends electrons to the film and holes into the bulk. The film becomes negative, and its Fermi edge and the core levels move to lower binding energy. With the hole barrier in \(j_0\), and the sum of the heavy- and light-hole masses (about 0.58 for parabolic bands), the same current balance gives the size of the shift. The hole barrier complementary to our example is only about \(1.42-0.80=0.62\) eV, so at 300 K \(j_{\rm ph}\approx j_0\) and the shift is about 0.02 eV; at 100 K it is about 0.43 eV. The hole barrier is again underestimated when ground is used as the reference.

The remaining estimates, including recombination and sampling depth, are in the numerical output.

## Table of computed values

```
True barrier 0.80 eV; doping 1.0e+16 cm^-3
Electron mass 0.067 m_e; hole mass 0.50 m_e
Relative permittivity 12.9; gap 1.42 eV
Photon 60.0 eV; energy per pair 4.3 eV
Flux 1.0e+14 cm^-2 s^-1; pairs/photon 13.95
Photocurrent 2.236e-04 A/cm2
Richardson constant 8.052 A/(cm2 K2)
Absorption 30.0 nm; sampling 1.0 nm
Lifetime 1.0e-08 s; emission yield 0.10
Tunnelling energy E00 0.00200 eV
--- T = 300 K; kT = 0.02585 eV ---
j0 2.635e-08 A/cm2; jph/j0 8.485e+03
V formula 0.2339, quadrature 0.2339 eV
False barrier 0.5661 eV
Bulk E_C-E_F 0.0975 eV; N_d/N_c 0.0230
Bending true 0.7025, lit 0.4686 eV
False barriers for B=0.7,0.8,0.9 eV: 0.5660, 0.5661, 0.5661 eV
Shift per flux decade 0.0595 eV
Flux for V=0.01 eV: 5.57e+09 cm^-2 s^-1
Flat-band current 1.67e+04 A/cm2
Lit width 258.5 nm; field 0.0352 MV/cm
Settling time 5.11e-06 s; dark half-time 3.82e-04 s
V with 100 ohm cm2 shunt 0.0224 eV
V loss: image 0.0198, tunnel 0.0166 eV
Pairs lost 0.196; V loss 0.0057 eV
Sum of these three V losses 0.0421 eV
Recombination current/photocurrent 1.98e-04
Emission gain 0.00018, depth drop 0.00352 eV
--- T = 100 K; kT = 0.00862 eV ---
j0 3.870e-36 A/cm2; jph/j0 5.777e+31
V formula 0.6302, quadrature 0.6302 eV
False barrier 0.1698 eV
Bulk E_C-E_F 0.0183 eV; N_d/N_c 0.1194
Bending true 0.7817, lit 0.1515 eV
False barriers for B=0.7,0.8,0.9 eV: 0.1698, 0.1698, 0.1698 eV
Shift per flux decade 0.0198 eV
Flux for V=0.01 eV: 3.79e-18 cm^-2 s^-1
Flat-band current 9.61e+03 A/cm2
Lit width 147.0 nm; field 0.0200 MV/cm
Settling time 3.00e-06 s; dark half-time 1.00e+10 s
V with 100 ohm cm2 shunt 0.0224 eV
V loss: image 0.0149, tunnel 0.0133 eV
Pairs lost 0.125; V loss 0.0012 eV
Sum of these three V losses 0.0294 eV
Recombination current/photocurrent 2.50e-15
Emission gain 0.00006, depth drop 0.00200 eV
--- Further checks ---
Mobility at 300 K 5000 cm2/Vs
Mean free path 79.2 nm; kT layer 7.3 nm
Hole speed 1.0e+06 cm/s; hole density/doping 1.40e-07
Temperature for V=0.01 eV: 432.7 K
```
